# Semiconductor-laser intensity noise with correlated carrier and photon Langevin sources

## 1. Definitions and conventions

A laser oscillates in one mode. \(N\) is the number of carriers in its active region and \(S\) the number of photons in the mode. Both change by random events with these mean rates:

| Event | Change of \((N,S)\) | Rate |
|---|---|---|
| pump | \((+1,0)\) | \(P\) |
| recombination outside the mode | \((-1,0)\) | \(U(N)\) |
| emission into the mode | \((-1,+1)\) | \(E(S+1)\) |
| absorption from the mode | \((+1,-1)\) | \(AS\) |
| internal loss and unobserved facet | \((0,-1)\) | \((\gamma-\gamma_o)S\) |
| output through the observed facet | \((0,-1)\) | \(\gamma_oS\) |

The 1 in \(S+1\) is spontaneous emission into the mode. With gain slope \(g\), transparency number \(N_{tr}\) and compression \(\epsilon\),

\[
E=\frac{gN}{\sigma},\qquad A=\frac{gN_{tr}}{\sigma},\qquad \sigma=1+\epsilon S .
\]

The observed photon flux is \(\Phi\), with mean \(\Phi_0=\gamma_oS\) and power \(P_0=h\nu\,\Phi_0\). Fourier components vary as \(e^{i\omega t}\), with \(\omega=2\pi f\). The two-sided spectrum of a fluctuation \(\delta X\) is

\[
W_X(\omega)=\int_{-\infty}^{\infty}\langle\delta X(t+\tau)\,\delta X(t)\rangle e^{-i\omega\tau}d\tau .
\]

The relative-intensity noise is one-sided and measured per hertz of \(f\): \(\mathrm{RIN}=2W_\Phi/\Phi_0^2\).

The treatment assumes uniform carriers, memoryless events and small fluctuations about a stable state above threshold. From here on, \(N\) and \(S\) without \(\delta\) are steady values.

## 2. Steady state and noise strengths

Adding the events gives the mean equations

\[
\dot N=P-U-M,\qquad \dot S=M-\gamma S,\qquad M=E(S+1)-AS .
\]

In the steady state \(M=\gamma S\) and \(P=U+\gamma S\). The first condition gives

\[
N=\frac{\gamma S(1+\epsilon S)/g+N_{tr}S}{S+1},
\]

so the operating point follows from a one-dimensional root search for \(S\) in \(U(N)+\gamma S=P\).

Independent events of rate \(r\) have a count variance \(r\,dt\) in a time \(dt\). Each event type therefore adds white noise of strength \(r\), multiplied by the product of its two jumps. The pump is allowed a strength \(\xi P\), where \(\xi=1\) is Poissonian. Writing \(\langle F_iF_j\rangle=D_{ij}\delta(t-t')\), and

\[
K=E(S+1)+AS=2E(S+1)-\gamma S
\]

for the total rate of emission and absorption, the sums are

\[
D_{NN}=\xi P+U+K,\qquad D_{SS}=K+\gamma S,\qquad D_{NS}=-K .
\]

The correlation is negative because emission removes a carrier and adds a photon, and absorption does the reverse. Both contribute \(-1\) times their rate.

The output flux is \(\Phi=\gamma_oS+F_o\). An output event adds one count and removes one photon, and it leaves \(N\) unchanged:

\[
D_{oo}=\gamma_oS,\qquad D_{So}=-\gamma_oS,\qquad D_{No}=0 .
\]

## 3. Linearisation

Let \(u=dU/dN\) and \(a=\partial M/\partial N=g(S+1)/\sigma\). The other derivative is

\[
\frac{\partial M}{\partial S}=E-A-\frac{\epsilon M}{\sigma}.
\]

The steady condition \((E-A)S+E=\gamma S\) gives \(E-A=\gamma-E/S\). With \(M=\gamma S\),

\[
\frac{\partial M}{\partial S}=\gamma-b,\qquad b=\frac ES+\frac{\epsilon\gamma S}{\sigma}.
\]

The linear equations at frequency \(\omega\) are then

\[
(i\omega+u+a)\,\delta N+(\gamma-b)\,\delta S=F_N,
\]
\[
-a\,\delta N+(i\omega+b)\,\delta S=F_S .
\]

Multiply the first by \(a\), the second by \(i\omega+u+a\), and add. The carrier term cancels:

\[
\delta S=\frac{aF_N+(i\omega+u+a)F_S}{\Delta},
\]
\[
\Delta=(i\omega+u+a)(i\omega+b)+a(\gamma-b)=\Omega^2-\omega^2+i\omega\Gamma,
\]
\[
\Omega^2=a\gamma+ub,\qquad \Gamma=u+a+b .
\]

The two \(ab\) terms have cancelled in \(\Omega^2\).

## 4. Effect of the correlation

Write \(c=u+a\). Since the real part of \(i\omega+c\) is \(c\),

\[
|\Delta|^2W_S=a^2D_{NN}+(\omega^2+c^2)D_{SS}+2ac\,D_{NS}.
\]

The terms in \(K\) combine into \(K[\omega^2+(c-a)^2]=K(\omega^2+u^2)\), so

\[
|\Delta|^2W_S=a^2(\xi P+U)+K(\omega^2+u^2)+\gamma S(\omega^2+c^2).
\]

The same follows from one emission event, which puts \(-1\) into \(F_N\) and \(+1\) into \(F_S\). Its amplitude in the numerator of \(\delta S\) is \(i\omega+c-a=i\omega+u\). Emission moves an excitation from carriers to photons without changing \(N+S\). Its slow effect survives only through \(u\), the change in recombination that follows the loss of a carrier.

## 5. Output noise

The output flux also contains \(F_o\), which is correlated with \(F_S\):

\[
W_\Phi=\gamma_o^2W_S+\gamma_oS-2\gamma_o^2S\,\frac{\mathrm{Re}[(i\omega+c)\Delta^*]}{|\Delta|^2}.
\]

With \(\Delta^*=\Omega^2-\omega^2-i\omega\Gamma\) and \(\Gamma-c=b\),

\[
\mathrm{Re}[(i\omega+c)\Delta^*]=c(\Omega^2-\omega^2)+\Gamma\omega^2=c\,\Omega^2+b\,\omega^2 .
\]

Multiplying \(W_\Phi\) by \(2/(\gamma_oS)^2\) leaves a shot-noise term \(2/(\gamma_oS)\) and an excess whose numerator is

\[
a^2(\xi P+U)+K(\omega^2+u^2)+\gamma S(\omega^2+c^2)-2S(c\,\Omega^2+b\,\omega^2)=A_0+A_1\omega^2 .
\]

The coefficient of \(\omega^2\) is

\[
A_1=K+\gamma S-2Sb=2E(S+1)-2E-\frac{2\epsilon\gamma S^2}{\sigma}=2ES-\frac{2\epsilon\gamma S^2}{\sigma}.
\]

For the constant part, insert \(\Omega^2=a\gamma+ub\) and use \(c^2-2ac=(u+a)(u-a)=u^2-a^2\):

\[
A_0=a^2(\xi P+U-\gamma S)+u^2(K+\gamma S)-2Sbuc .
\]

Finally \(\gamma S=P-U\) and \(K+\gamma S=2E(S+1)\) give

\[
A_0=a^2[2U+(\xi-1)P]+2u^2E(S+1)-2Sbu(u+a).
\]

The result to implement is

\[
\boxed{\mathrm{RIN}(f)=\frac{2h\nu}{P_0}+\frac{2}{S^2}\,\frac{A_0+A_1\omega^2}{(\Omega^2-\omega^2)^2+\Gamma^2\omega^2}}
\]

The excess does not contain \(\gamma_o\). A detector that registers each photon independently with probability \(\eta_d\) replaces \(\gamma_o\) by \(\eta_d\gamma_o\) at fixed \(\gamma\). It raises the first term to \(2h\nu/(\eta_dP_0)\) and leaves the second unchanged.

Setting \(D_{NS}=0\) while keeping \(D_{So}\) removes the term \(-2acK\), so \(A_0\) becomes too large by \(2a(u+a)K\).

The algebra after Section 3 uses the gain model only through \(E\), \(a\) and \(b\). For nonlinear gain with \(E=e(N)/\sigma\) and \(A=\alpha(N)/\sigma\), the result still holds with \(a=[e'(N)(S+1)-\alpha'(N)S]/\sigma\).

## 6. Limits

**High frequency.** The excess falls as \(1/\omega^2\), leaving shot noise.

**Particle conservation.** Let \(U=u=0\) and \(\gamma_o=\gamma\), so that every pumped carrier ends as an output photon. Then \(A_0=(\xi-1)Pa^2\), \(\Omega^2=a\gamma\) and \(P=\gamma S\). At zero frequency

\[
W_\Phi=\gamma S+\gamma^2\frac{(\xi-1)Pa^2}{a^2\gamma^2}=\xi P .
\]

Slow output noise equals pump noise, as counting requires. Without \(D_{NS}\) the result would be \(\xi P+2K\), which creates noise that no event supplies.

**Quiet pump.** Suppose a regular stream of \(m\) carriers enters the device and each reaches the active region independently with probability \(\eta\). The number that arrive has mean \(m\eta\) and variance \(m\eta(1-\eta)\), so \(\xi=1-\eta\).

**Resonance peak.** The function \(\omega^2/|\Delta|^2=1/[(\Omega^2/\omega-\omega)^2+\Gamma^2]\) has its maximum \(1/\Gamma^2\) at \(\omega=\Omega\). If \(A_0\ll A_1\Omega^2\) and \(\epsilon\gamma S/\sigma\ll E\), the peak excess is

\[
\mathrm{RIN}_{peak}\simeq\frac{4E}{S\,\Gamma^2}.
\]

## 7. Accuracy of the linearisation

The event table also defines a master equation for the joint probability of \(N\) and \(S\), which needs no linearisation. It can be solved numerically for a small laser. Let \(m\) set the size, with time in units of \(1/\gamma\):

- \(g=2/m\), \(N_{tr}=0.35m\), \(\epsilon=0.3/m\), \(\gamma_o=0.7\)
- \(U=0.3N+0.2N^2/m\), \(P=1.5m\)
- single carriers arrive at rate \(P/2\) and pairs at rate \(P/4\), so \(\xi=(1/2)+4(1/4)=1.5\)

The states were truncated to within \(8.5\sqrt m\) of the mean in each number, and the output-count spectrum was found by sparse linear solution. For \(m=120\) the RIN, in units of \(1/\gamma\), is:

| \(\omega/\gamma\) | master equation | formula | formula with \(D_{NS}=0\) |
|---|---|---|---|
| 0.15 | 0.0522 | 0.0508 | 0.1301 |
| 1.00 | 0.0429 | 0.0421 | 0.0778 |
| 2.50 | 0.0298 | 0.0296 | 0.0336 |

The largest error of the formula, relative to the master equation at these frequencies, is 5.2% for \(m=60\) and 2.7% for \(m=120\). It halves as the size doubles, as expected of a leading-order expansion in inverse particle number.

## 8. Worked example: a 1550 nm laser

The parameters are illustrative values for an InP-based quantum-well distributed-feedback (DFB) laser, not a fit to a particular device. The active volume is \(V=300\times2.0\times0.042\ \mu\mathrm{m}^3=2.52\times10^{-11}\ \mathrm{cm}^3\), the optical confinement is \(\chi=0.06\), and the group index 3.7 gives \(v_g=8.10\times10^9\) cm/s. The material gain slope is \(6\times10^{-16}\ \mathrm{cm}^2\), the transparency density \(1.5\times10^{18}\ \mathrm{cm}^{-3}\), and the compression \(1.5\times10^{-17}\ \mathrm{cm}^3\). Then

\[
g=\frac{0.06\,(8.10\times10^9)(6\times10^{-16})}{2.52\times10^{-11}}=1.16\times10^4\ \mathrm{s^{-1}},
\]

with \(N_{tr}=3.78\times10^7\) and \(\epsilon=(1.5\times10^{-17})\chi/V=3.57\times10^{-8}\).

Internal loss is 12 cm⁻¹ and mirror loss 38 cm⁻¹, shared equally by two facets. Hence \(\gamma=50v_g=4.05\times10^{11}\) s⁻¹ and \(\gamma_o=19v_g=1.54\times10^{11}\) s⁻¹. With carrier density \(n=N/V\), the recombination rate is \(U=V(k_1n+k_2n^2+k_3n^3)\), where \(k_1=10^8\) s⁻¹, \(k_2=10^{-10}\) cm³/s and \(k_3=5\times10^{-29}\) cm⁶/s.

At 50 mA with injection efficiency 0.8, \(P=0.8I/e=2.50\times10^{17}\) s⁻¹. The root search gives \(N=7.34\times10^7\), \(S=4.69\times10^5\) and \(U=5.98\times10^{16}\) s⁻¹. The output is 9.2 mW from one facet. The other quantities, all in s⁻¹, are:

| \(E\) | \(u\) | \(a\) | \(b\) | \(K\) |
|---|---|---|---|---|
| \(8.35\times10^{11}\) | \(1.95\times10^9\) | \(5.33\times10^9\) | \(6.67\times10^9\) | \(5.93\times10^{17}\) |

Thus \(\Gamma=1.40\times10^{10}\) s⁻¹ and \(\Omega/2\pi=7.42\) GHz. The normalised correlation \(D_{NS}/\sqrt{D_{NN}D_{SS}}\) is \(-0.71\). For \(\xi=1\), the three terms of \(A_0\) are

\[
A_0=(3.41+2.99-0.09)\times10^{36}=6.31\times10^{36}\ \mathrm{s^{-3}},
\]

and \(A_1=7.77\times10^{17}\) s⁻¹. Dropping \(D_{NS}\) adds \(4.61\times10^{37}\) s⁻³ to \(A_0\), about seven times its correct value.

| \(f\) (GHz) | RIN (dB/Hz) | with \(D_{NS}=0\) (dB/Hz) |
|---|---|---|
| 0.1 | −163.9 | −158.9 |
| 1.0 | −159.9 | −157.1 |
| 3.0 | −151.0 | −150.4 |
| 7.42 | −134.4 | −134.3 |
| 20 | −152.1 | −152.1 |

At 0.1 GHz the shot term is \(2.77\times10^{-17}\) Hz⁻¹ and the excess \(1.27\times10^{-17}\) Hz⁻¹. Omitting the correlation raises the total by 5.0 dB. At the peak the spurious term is compared with \(A_1\Omega^2=1.69\times10^{39}\) s⁻³, of which it is 2.7%, and the error is only 0.1 dB. Agreement at the resonance therefore says little about whether the correlation is correct. The peak law gives \(3.66\times10^{-14}\) Hz⁻¹, or −134.4 dB/Hz.

Changing the current alone gives:

| Current (mA) | Power (mW) | Peak (GHz) | Peak RIN (dB/Hz) | RIN at 0.1 GHz (dB/Hz) |
|---|---|---|---|---|
| 20 | 2.0 | 3.5 | −117.9 | −150.6 |
| 50 | 9.2 | 7.4 | −134.4 | −163.9 |
| 80 | 16.5 | 9.85 | −141.3 | −167.3 |

From 20 to 80 mA the peak falls by 23 dB. The factor \(1/S\) in the peak law supplies 9 dB, and nearly all the rest comes from \(1/\Gamma^2\), because both \(a\) and \(b\) grow with \(S\).

## 9. Neglected effects and real devices

Integrating \(W_S\) over all frequencies gives the photon variance

\[
\langle\delta S^2\rangle=\frac{1}{2\Gamma}\left[\frac{a^2(\xi P+U)+Ku^2+\gamma Sc^2}{\Omega^2}+K+\gamma S\right].
\]

Here the rms fluctuation is 1.1% of \(S\), so linearisation is sound at 50 mA. It fails near threshold, where the fluctuation becomes comparable with \(S\).

Other effects were sized at 50 mA by extending the linear equations, with the remaining parameters held fixed:

- **Carrier capture.** Carriers pass through a barrier reservoir, with a 5 ps capture time and a 100 ps escape time. The peak moves to 7.24 GHz and −134.5 dB/Hz. The shift is this small only for fast capture and slow escape: 10 ps capture with 20 ps escape gives 6.11 GHz and −135.6 dB/Hz, and 20 ps for both gives 5.46 GHz and −137.5 dB/Hz.
- **Side mode.** A second mode 40 dB weaker shares the carriers, with the pump raised to supply its loss. The main-mode RIN at 0.1 GHz becomes −163.7 dB/Hz. The added noise grows roughly as the cube of the side-mode photon number, so the main-mode value is −159.5 dB/Hz at 35 dB suppression and −146.9 dB/Hz at 30 dB. It is partition noise: with both modes detected together, the RIN at 0.1 GHz stays at −163.9 dB/Hz in this model.
- **Self-heating.** At 1.2 V the dissipated power is \(60-18.5=41.5\) mW, and 60 K/W gives 2.5 K. Scaling \(U\) by \(\exp(2.5/60)\), where the 60 is an assumed characteristic temperature in kelvin, moves the peak to −134.3 dB/Hz. The change of the gain with temperature is not included.
- **Quiet pump.** With \(\xi=1-0.8=0.2\), the RIN at 0.1 GHz falls to −165.3 dB/Hz, close to the shot floor of −165.6 dB/Hz.

Real quantum-well gain is sublinear in carrier density, which breaks the linear-gain assumption. If the slope at the operating point were half the value used, with \(N\), \(S\), \(E\), \(u\) and \(b\) fixed, \(\Gamma\) would fall to \(1.13\times10^{10}\) s⁻¹ and the peak would rise by 1.8 dB. This exceeds the peak shifts from self-heating and from capture at 5 ps with escape at 100 ps, so the local gain slope needs care. So does the compression, which sets nearly all of \(b\): halving \(b\) alone would lower \(\Gamma\) to \(1.06\times10^{10}\) s⁻¹ and raise the peak by 2.4 dB. The linear model also fixes the inversion factor \(E/(E-A)=N/(N-N_{tr})=2.06\). Strong band filling in a quantum well can bring this factor close to 1. With the net gain, its slope and the compression held fixed, \(E\) would then be about half the value used and the peak would fall by about 3 dB. At 50 mA the model's RIN runs from −163.9 dB/Hz at 0.1 GHz to −134.4 dB/Hz at the peak, so a comparison with a measured or specified value needs the same bias and frequency band. Spatial hole burning, external reflections and driver noise are not included, and their size has not been estimated here.
